# Which Way a Hydrogen s–p Hybrid Points, and How Far: verification in Python

```python
"""
Hybrids of the hydrogen 2s and 2p orbitals (atomic units, fixed nucleus).

Result under test: N equivalent hybrids h = c*s + b*p_n, with c^2 = 1/N and
b^2 = 1 - 1/N, have their electron centroid at d = 6*sqrt(N-1)/N bohr along +n,
provided the 2s orbital s is taken positive OUTSIDE its radial node (r = 2).
N = 2, 3, 4 means sp, sp2, sp3; n is the unit vector of the p orbital p_n.
The orbitals are built from Laguerre polynomials and integrated numerically
in three dimensions; the closed formulas are compared with those integrals.
"""
from math import factorial
import numpy as np
import sympy
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_genlaguerre

BOHR_IN_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
Z_AXIS = np.array([0.0, 0.0, 1.0])


def radial(n, l, r):
    """Normalized hydrogen radial function, positive near the nucleus."""
    norm = np.sqrt((2 / n)**3 * factorial(n - l - 1)
                   / (2 * n * factorial(n + l)))
    x = 2 * r / n
    return norm * np.exp(-x / 2) * x**l * eval_genlaguerre(
        n - l - 1, 2 * l + 1, x)


def orbital_s(points):
    """2s orbital with the phase that is positive outside the node."""
    r = np.linalg.norm(points, axis=-1)
    return -radial(2, 0, r) / np.sqrt(4 * np.pi)


def orbital_p(points, direction):
    """2p orbital whose positive lobe lies along the given unit vector."""
    r = np.linalg.norm(points, axis=-1)
    cosine = points @ direction / r
    return np.sqrt(3 / (4 * np.pi)) * radial(2, 1, r) * cosine


def hybrid(points, count, direction, s_phase=1):
    c, b = np.sqrt(1 / count), np.sqrt(1 - 1 / count)
    return (s_phase * c * orbital_s(points)
            + b * orbital_p(points, direction))


def piecewise_gauss(pieces):
    """Gauss-Legendre nodes and weights joined over several intervals."""
    nodes, weights = [], []
    for low, high, order in pieces:
        x, w = np.polynomial.legendre.leggauss(order)
        nodes.append((high - low) / 2 * x + (high + low) / 2)
        weights.append((high - low) / 2 * w)
    return np.concatenate(nodes), np.concatenate(weights)


# Three-dimensional grid, split at the 2s node and at the plane z = 0.
r_nodes, r_weights = piecewise_gauss([(0, 2, 24), (2, 80, 80)])
u_nodes, u_weights = piecewise_gauss([(-1, 0, 8), (0, 1, 8)])
phi_nodes = 2 * np.pi * np.arange(12) / 12
R, U, PHI = np.meshgrid(r_nodes, u_nodes, phi_nodes, indexing="ij")
SINE = np.sqrt(1 - U**2)
grid = np.stack([R * SINE * np.cos(PHI), R * SINE * np.sin(PHI), R * U],
                axis=-1).reshape(-1, 3)
volume = (r_weights[:, None, None] * u_weights[None, :, None]
          * R**2 * 2 * np.pi / 12).ravel()
radius = R.ravel()

# Every hybrid is a stationary state with the n = 2 energy.
r, theta, c_sym, b_sym = sympy.symbols("r theta c b", positive=True)
wave = (c_sym * (r - 2) + b_sym * r * sympy.cos(theta)) * sympy.exp(-r / 2)
laplacian = (sympy.diff(r**2 * sympy.diff(wave, r), r) / r**2
             + sympy.diff(sympy.sin(theta) * sympy.diff(wave, theta), theta)
             / (r**2 * sympy.sin(theta)))
residual = -laplacian / 2 - wave / r + wave / 8
assert sympy.simplify(residual) == 0

# The compact orbital forms agree with the Laguerre construction.
prefactor = 1 / (4 * np.sqrt(2 * np.pi))
compact_s = prefactor * (radius - 2) * np.exp(-radius / 2)
compact_p = prefactor * grid[:, 2] * np.exp(-radius / 2)
assert np.allclose(orbital_s(grid), compact_s, atol=1e-13)
assert np.allclose(orbital_p(grid, Z_AXIS), compact_p, atol=1e-13)

# Transition integral <s|z|p_z>, split at the radial node of 2s.
integrand = orbital_s(grid) * grid[:, 2] * orbital_p(grid, Z_AXIS) * volume
inner = integrand[radius < 2].sum()
outer = integrand[radius > 2].sum()
assert abs(inner + outer - 3) < 1e-9
assert abs(inner - (3 - 67 / 3 * np.exp(-2))) < 1e-9
assert abs(outer - 67 / 3 * np.exp(-2)) < 1e-9
print(f"<s|z|p_z>, total: {inner + outer:.4f} bohr")
print(f"<s|z|p_z>, from r < 2 bohr: {inner:.4f} bohr")
print(f"<s|z|p_z>, from r > 2 bohr: {outer:.4f} bohr")

# Largest possible displacement: eigenvalues of z in the n = 2 space.
basis = np.array([orbital_s(grid)] + [orbital_p(grid, e) for e in np.eye(3)])
z_matrix = (basis * grid[:, 2] * volume) @ basis.T
z_values, z_vectors = np.linalg.eigh(z_matrix)
assert np.allclose(z_values, [-3, 0, 0, 3], atol=1e-9)
top_state = z_vectors[:, -1] @ basis
sp_overlap = abs(np.sum(top_state * hybrid(grid, 2, Z_AXIS) * volume))
assert abs(sp_overlap - 1) < 1e-9
print("Eigenvalues of z in the n = 2 space (bohr):",
      " ".join(f"{value + 0.0:.3f}" for value in np.round(z_values, 9)))
print(f"Overlap of top eigenvector with sp hybrid: {sp_overlap:.6f}")

root3 = np.sqrt(3)
direction_sets = {
    2: np.array([[0, 0, 1], [0, 0, -1]], dtype=float),
    3: np.array([[1, 0, 0], [-0.5, root3 / 2, 0], [-0.5, -root3 / 2, 0]]),
    4: np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / root3,
}
names = {2: "sp", 3: "sp2", 4: "sp3"}

for count, directions in direction_sets.items():
    name = names[count]
    ratio = np.sqrt(count - 1)
    formula_d = 6 * ratio / count

    # Orthonormality and centroid vectors of the whole set.
    hybrids = np.array([hybrid(grid, count, n) for n in directions])
    gram = (hybrids * volume) @ hybrids.T
    assert np.allclose(gram, np.eye(count), atol=1e-9)
    centroids = (hybrids**2 * volume) @ grid
    assert np.allclose(centroids, formula_d * directions, atol=1e-8)
    distance = np.sum(centroids[0] * directions[0])

    # Angle between hybrids, found from vanishing numerical overlap.
    along_z = hybrid(grid, count, Z_AXIS)

    def overlap(angle):
        n = np.array([np.sin(angle), 0, np.cos(angle)])
        return np.sum(along_z * hybrid(grid, count, n) * volume)

    if count == 2:
        angle = np.pi  # the overlap only touches zero here, without crossing
        assert abs(overlap(angle)) < 1e-9
        assert overlap(angle - 0.1) > 1e-4
    else:
        angle = brentq(overlap, np.pi / 2, np.pi)
    assert abs(np.cos(angle) + 1 / (count - 1)) < 1e-8

    # Probability in the half-space in front of the nucleus.
    front = np.sum((along_z**2 * volume)[grid[:, 2] > 0])
    assert abs(front - (0.5 + formula_d / 8)) < 1e-9

    # Nodal surface: root search along rays at several polar angles.
    for degrees in (0, 40, 80, 120, 150, 180):
        t = np.radians(degrees)
        ray = np.array([np.sin(t), 0, np.cos(t)])
        denominator = 1 + ratio * np.cos(t)
        if denominator > 1e-9:
            node = brentq(lambda q: hybrid(q * ray, count, Z_AXIS), 1e-6, 60)
            assert abs(node - 2 / denominator) < 1e-7
        else:
            samples = np.linspace(0.01, 60, 3000)[:, None] * ray
            assert np.all(hybrid(samples, count, Z_AXIS) < 0)
    axis_node = brentq(lambda q: hybrid(q * Z_AXIS, count, Z_AXIS), 1e-6, 60)

    # Density maximum on the forward axis, compared with the nucleus.
    search = minimize_scalar(
        lambda q: -hybrid(q * Z_AXIS, count, Z_AXIS)**2,
        bounds=(axis_node, 12), method="bounded", options={"xatol": 1e-9})
    assert abs(search.x - (2 + 2 / (1 + ratio))) < 1e-5
    nucleus_density = hybrid(1e-10 * Z_AXIS, count, Z_AXIS)**2
    assert nucleus_density > -search.fun
    assert nucleus_density >= np.max(along_z**2)

    s_part = np.sum(along_z * orbital_s(grid) * volume)
    p_part = np.sum(along_z * orbital_p(grid, Z_AXIS) * volume)
    print(f"{name}: s coefficient {s_part:.4f}, p coefficient {p_part:.4f}")
    print(f"{name}: angle between hybrids {np.degrees(angle):.2f} degrees")
    print(f"{name}: centroid displacement {distance:.4f} bohr")
    print(f"{name}: centroid displacement "
          f"{distance * BOHR_IN_ANGSTROM:.3f} angstrom")
    print(f"{name}: probability in forward half-space {front:.4f}")
    print(f"{name}: node on forward axis at {axis_node:.4f} bohr")
    print(f"{name}: forward density maximum at {search.x:.4f} bohr")
    print(f"{name}: density at that maximum {-search.fun:.5f} bohr^-3")
    print(f"{name}: density at the nucleus {nucleus_density:.5f} bohr^-3")

# The density leans backwards inside r = 2 and forwards outside it.
for count in names:
    for distance in (0.5, 1.0, 1.9, 2.1, 4.0, 8.0):
        ahead = hybrid(distance * Z_AXIS, count, Z_AXIS)**2
        behind = hybrid(-distance * Z_AXIS, count, Z_AXIS)**2
        assert (ahead > behind) == (distance > 2)
        if count == 4 and distance in (1.0, 4.0):
            print(f"sp3 density at r = {distance:.0f} bohr: "
                  f"front {ahead:.6f}, back {behind:.6f} bohr^-3")

# Reversing the 2s phase reverses the direction of the hybrid.
for count in names:
    reversed_hybrid = hybrid(grid, count, Z_AXIS, s_phase=-1)
    reversed_z = np.sum(reversed_hybrid**2 * grid[:, 2] * volume)
    assert abs(reversed_z + 6 * np.sqrt(count - 1) / count) < 1e-8
print("sp3 centroid along +n with 2s positive at the nucleus: "
      f"{reversed_z:.4f} bohr")

print("ALL CHECKS PASSED")
```

It prints:

```
<s|z|p_z>, total: 3.0000 bohr
<s|z|p_z>, from r < 2 bohr: -0.0225 bohr
<s|z|p_z>, from r > 2 bohr: 3.0225 bohr
Eigenvalues of z in the n = 2 space (bohr): -3.000 0.000 0.000 3.000
Overlap of top eigenvector with sp hybrid: 1.000000
sp: s coefficient 0.7071, p coefficient 0.7071
sp: angle between hybrids 180.00 degrees
sp: centroid displacement 3.0000 bohr
sp: centroid displacement 1.588 angstrom
sp: probability in forward half-space 0.8750
sp: node on forward axis at 1.0000 bohr
sp: forward density maximum at 3.0000 bohr
sp: density at that maximum 0.00396 bohr^-3
sp: density at the nucleus 0.01989 bohr^-3
sp2: s coefficient 0.5774, p coefficient 0.8165
sp2: angle between hybrids 120.00 degrees
sp2: centroid displacement 2.8284 bohr
sp2: centroid displacement 1.497 angstrom
sp2: probability in forward half-space 0.8536
sp2: node on forward axis at 0.8284 bohr
sp2: forward density maximum at 2.8284 bohr
sp2: density at that maximum 0.00457 bohr^-3
sp2: density at the nucleus 0.01326 bohr^-3
sp3: s coefficient 0.5000, p coefficient 0.8660
sp3: angle between hybrids 109.47 degrees
sp3: centroid displacement 2.5981 bohr
sp3: centroid displacement 1.375 angstrom
sp3: probability in forward half-space 0.8248
sp3: node on forward axis at 0.7321 bohr
sp3: forward density maximum at 2.7321 bohr
sp3: density at that maximum 0.00483 bohr^-3
sp3: density at the nucleus 0.00995 bohr^-3
sp3 density at r = 1 bohr: front 0.000490, back 0.006828 bohr^-3
sp3 density at r = 4 bohr: front 0.003631, back 0.001106 bohr^-3
sp3 centroid along +n with 2s positive at the nucleus: -2.5981 bohr
ALL CHECKS PASSED
```
